# Average stress in a planar oxide growing at constant rate: test program

```python
"""
Result under test: a planar oxide grown at constant rate v, whose layers all
form with biaxial stress s0 and relax as exp(-age/tau), has average stress
    s_avg(t) = s0*(tau/t)*(1 - exp(-t/tau)),  tending to s0*tau/t,
while its force per width tends to s0*v*tau.
For a Maxwell solid held in plane and free normal to the film,
    tau = 6*eta*(1-nu)/E   (eta viscosity, E Young modulus, nu Poisson ratio).
Working units: nm, minute, MPa, K. Compression is negative.
Material inputs are rough typical values for silicon in dilute steam, except
that the wafer modulus is a room-temperature value. The atmospheric-pressure
case keeps the same viscosity, although wetter oxide is less viscous, so its
stress is illustrative only.
"""
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.integrate import quad, solve_ivp

# Inputs
temperature = 1273.0          # K
steam_pressure = 7.6          # Torr
rate = 0.1                    # nm/min
birth_stress = -300.0         # MPa
viscosity_si = 1.0e14         # Pa s
young = 70.0e3                # MPa
poisson = 0.17
duration = 1200.0             # min
growth_length = 400.0         # nm, A in h^2 + A*h = B*t
diffusion_volume = 0.075      # nm^3
flow_volume = 0.3             # nm^3
starting_oxide = 2.0          # nm
wafer_thickness = 725.0e3     # nm
wafer_modulus = 180.0e3       # MPa, biaxial
expansion_difference = 3.5e-6 # 1/K, silicon minus oxide
room_temperature = 300.0      # K

viscosity = viscosity_si / 1e6 / 60.0       # MPa min
tau = 6 * viscosity * (1 - poisson) / young # min
thermal_energy = boltzmann * temperature / 1e-21  # MPa nm^3


def close(a, b, tolerance):
    return abs(a - b) <= tolerance * abs(b)


# Three-dimensional Maxwell solid, starting from isotropic elasticity
lame = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
shear = young / (2 * (1 + poisson))


def film_state(in_plane_strain, viscous):
    elastic = np.array([in_plane_strain, in_plane_strain, 0.0]) - viscous
    elastic[2] = -lame * (elastic[0] + elastic[1]) / (lame + 2 * shear)
    stress = lame * elastic.sum() + 2 * shear * elastic
    return stress, elastic[2] + viscous[2]


film_modulus = film_state(1.0, np.zeros(3))[0][0]
held_strain = birth_stress / film_modulus


def viscous_rate(time, viscous):
    stress = film_state(held_strain, viscous)[0]
    return (stress - stress.mean()) / (2 * viscosity)


maxwell = solve_ivp(viscous_rate, (0, 20 * tau), np.zeros(3),
                    t_eval=[0, 2 * tau, 20 * tau], rtol=1e-9, atol=1e-14)
stress_two_tau = film_state(held_strain, maxwell.y[:, 1])[0][0]
assert close(stress_two_tau, birth_stress * np.exp(-2), 1e-5)
assert close(film_modulus, young / (1 - poisson), 1e-10)
thickness_strain = (film_state(held_strain, maxwell.y[:, 2])[1]
                    - film_state(held_strain, maxwell.y[:, 0])[1])


def grow(total_time, linear_rate=rate, length=np.inf, volume=0.0,
         stop=np.inf, initial=0.0, steps=2400):
    """Add layers one by one and integrate the relaxation rate equation."""
    dt = total_time / steps
    thick = np.zeros(steps + 1)
    stress = np.zeros(steps + 1)
    thick[0], stress[0] = initial, birth_stress
    factor = (1 - dt / (2 * tau)) / (1 + dt / (2 * tau))
    for n in range(steps):
        pressure = -2 * stress[:n + 1] / 3
        resistance = np.dot(thick[:n + 1],
                            np.exp(pressure * volume / thermal_energy))
        speed = linear_rate / (1 + 2 * resistance / length)
        if (n + 0.5) * dt > stop:
            speed = 0.0
        stress[:n + 1] *= factor
        thick[n + 1] = speed * dt
        stress[n + 1] = birth_stress * (1 - dt / (2 * tau))
    return thick, stress


def average(layers):
    thick, stress = layers
    return np.dot(thick, stress) / thick.sum()


def formula(time):
    return birth_stress * tau / time * (1 - np.exp(-time / tau))


# Main result, its limits and the stress profile
table = []
for time in (60.0, 120.0, 300.0, 600.0, duration):
    simulated = average(grow(time))
    assert close(simulated, formula(time), 1e-4)
    table.append((time, simulated, formula(time),
                  birth_stress * tau / time, simulated * rate * time / 1e3))
early = average(grow(0.05 * tau))
assert close(early, birth_stress * (1 - 0.025), 1e-3)
onset = tau * np.log(100)
onset_ratio = average(grow(onset)) / (birth_stress * tau / onset)
assert close(onset_ratio, 0.99, 1e-4)
thick, stress = grow(duration)
depth = np.cumsum(thick[::-1])[::-1] - thick / 2
skin = rate * tau
profile = birth_stress * np.exp(-depth / skin)
assert np.max(np.abs(stress - profile)) < 1e-3 * abs(birth_stress)
plateau = np.dot(thick, stress)
assert close(plateau, birth_stress * skin, 1e-3)

# Growth stopped halfway: the inverse-time tail must disappear
stopped = average(grow(duration, stop=duration / 2))
assert close(stopped, formula(duration / 2)
             * np.exp(-duration / (2 * tau)), 1e-3)
assert abs(stopped) < 0.05 * abs(formula(duration))

# Starting oxide
with_start = average(grow(duration, initial=starting_oxide))
decay = np.exp(-duration / tau)
start_formula = birth_stress * (starting_oxide * decay + skin * (1 - decay))
start_formula /= starting_oxide + rate * duration
assert close(with_start, start_formula, 1e-4)

# Other laws, with time in units of tau and stress in units of s0
late = 200.0
parabolic = quad(lambda a: np.exp(-a) * 0.5 / np.sqrt(late - a),
                 0, 60)[0] / np.sqrt(late)
parabolic_factor = parabolic * late
assert close(parabolic_factor, 0.5, 5e-3)


def mean_relaxation(law, time):
    return quad(law, 0, time, points=[10.0, 100.0], limit=200)[0] / time


slow_ratio = (mean_relaxation(lambda a: (1 + a)**-0.5, 2e4)
              / mean_relaxation(lambda a: (1 + a)**-0.5, 1e4))
assert close(slow_ratio, 2**-0.5, 0.01)
residual = mean_relaxation(lambda a: 0.1 + 0.9 * np.exp(-a), 1000.0)
assert close(residual, 0.1, 0.02)

# Linear-parabolic growth and pressure-dependent diffusion
curved_layers = grow(duration, length=growth_length)
curved_thickness = curved_layers[0].sum()
exact_thickness = (-growth_length + np.sqrt(
    growth_length**2 + 4 * growth_length * rate * duration)) / 2
assert close(curved_thickness, exact_thickness, 5e-3)
curved = average(curved_layers)
pressure_layers = grow(duration, length=growth_length,
                       volume=diffusion_volume)
atmosphere_rate = rate * 760.0 / steam_pressure
atmosphere_layers = grow(duration, linear_rate=atmosphere_rate,
                         length=growth_length)
atmosphere_exact = (-growth_length + np.sqrt(
    growth_length**2 + 4 * growth_length * atmosphere_rate * duration)) / 2
assert close(atmosphere_layers[0].sum(), atmosphere_exact, 5e-3)

# Stress-assisted flow: eta_eff = eta*x/sinh(x), x = stress/flow_stress
flow_stress = 4 * thermal_energy / flow_volume


def assisted_rate(age, state):
    return [-flow_stress / tau * np.sinh(state[0] / flow_stress), state[0]]


assisted = solve_ivp(assisted_rate, (0, duration), [birth_stress, 0.0],
                     rtol=1e-9, atol=1e-9)
assisted_area = assisted.y[1, -1]
start_tanh = np.tanh(birth_stress / (2 * flow_stress))
closed_area = quad(lambda a: 2 * flow_stress * np.arctanh(
    start_tanh * np.exp(-a / tau)), 0, duration)[0]
assert close(assisted_area, closed_area, 1e-5)
assisted_average = assisted_area / duration
assisted_time = assisted_area / birth_stress

# Force and moment balance for a wafer with oxide on one face
film_thickness = rate * duration
film_position = (wafer_thickness + film_thickness) / 2
film_stiffness = film_modulus * film_thickness
coupling = film_stiffness * film_position
balance = np.array([
    [wafer_modulus * wafer_thickness + film_stiffness, coupling],
    [coupling, wafer_modulus * wafer_thickness**3 / 12
     + coupling * film_position]])
strain, curvature = np.linalg.solve(
    balance, [-plateau, -plateau * film_position])
assert close(curvature, -6 * plateau
             / (wafer_modulus * wafer_thickness**2), 0.01)
compliance_stress = film_modulus * (strain + curvature * film_position)
cooling_stress = (-film_modulus * expansion_difference
                  * (temperature - room_temperature))

print(f"Temperature: {temperature:.0f} K; steam: {steam_pressure:.1f} Torr")
print(f"Growth rate v: {rate:.2f} nm/min; duration: {duration:.0f} min")
print(f"Stress at formation s0: {birth_stress:.0f} MPa")
print(f"Viscosity: {viscosity_si:.1e} Pa s")
print(f"Young modulus: {young:.0f} MPa; Poisson ratio: {poisson:.2f}")
print(f"Film biaxial modulus: {film_modulus:.0f} MPa")
print(f"Relaxation time tau: {tau:.1f} min")
print(f"Maxwell stress at age 2 tau: {stress_two_tau:.2f} MPa")
print(f"Duration/tau: {duration/tau:.2f}")
print(f"Stressed skin scale v*tau: {skin:.2f} nm")
print(f"Final thickness: {film_thickness:.1f} nm")
print("t(min), layer sum(MPa), formula(MPa), tail(MPa), force(N/m)")
for row in table:
    print("{:.0f}, {:.2f}, {:.2f}, {:.2f}, {:.3f}".format(*row))
print(f"Time when tail error is 1 percent: {onset:.1f} min")
print(f"Layer sum/tail at that time: {onset_ratio:.4f}")
print(f"Limiting force s0*v*tau: {birth_stress*skin/1e3:.3f} N/m")
print(f"Limiting force: {birth_stress*skin*1e-23/charge:.4f} eV/angstrom^2")
print(f"Final average: {formula(duration)*1e-24/charge:.3e} eV/angstrom^3")
print(f"Final average, growth stopped at half time: {stopped:.3f} MPa")
print(f"Parabolic growth, average*t/(s0*tau): {parabolic_factor:.4f}")
print(f"Slow relaxation, average(2t)/average(t): {slow_ratio:.4f}")
print(f"10 percent residual, late average/s0: {residual:.4f}")
print(f"Starting oxide {starting_oxide:.1f} nm: average {with_start:.2f} MPa")
print(f"Linear-parabolic length A: {growth_length:.0f} nm")
print(f"Linear-parabolic thickness: {curved_thickness:.1f} nm")
print(f"Linear-parabolic average: {curved:.2f} MPa")
print(f"Diffusion activation volume: {diffusion_volume:.3f} nm^3")
print(f"With pressure: thickness {pressure_layers[0].sum():.1f} nm")
print(f"With pressure: average {average(pressure_layers):.2f} MPa")
print(f"At 760 Torr: linear rate {atmosphere_rate:.1f} nm/min")
print(f"At 760 Torr: v*tau {atmosphere_rate*tau:.0f} nm")
print(f"At 760 Torr: thickness {atmosphere_layers[0].sum():.0f} nm")
print(f"At 760 Torr: average {average(atmosphere_layers):.2f} MPa")
print(f"Flow activation volume: {flow_volume:.2f} nm^3")
print(f"Stress-assisted flow: effective time {assisted_time:.1f} min")
print(f"Stress-assisted flow: average {assisted_average:.2f} MPa")
print(f"Layer thickness change on relaxing: {100*thickness_strain:.3f} %")
print(f"Wafer: {wafer_thickness/1e3:.0f} um, {wafer_modulus:.0f} MPa biaxial")
print(f"Wafer curvature, one face: {curvature*1e9:.3e} 1/m")
print(f"Film stress change by compliance: {compliance_stress:.4f} MPa")
print(f"Expansion difference: {expansion_difference:.1e} 1/K")
print(f"Cooling stress at {room_temperature:.0f} K: {cooling_stress:.1f} MPa")
print("verified")
```

It prints:

```
Temperature: 1273 K; steam: 7.6 Torr
Growth rate v: 0.10 nm/min; duration: 1200 min
Stress at formation s0: -300 MPa
Viscosity: 1.0e+14 Pa s
Young modulus: 70000 MPa; Poisson ratio: 0.17
Film biaxial modulus: 84337 MPa
Relaxation time tau: 118.6 min
Maxwell stress at age 2 tau: -40.60 MPa
Duration/tau: 10.12
Stressed skin scale v*tau: 11.86 nm
Final thickness: 120.0 nm
t(min), layer sum(MPa), formula(MPa), tail(MPa), force(N/m)
60, -235.43, -235.43, -592.86, -1.413
120, -188.68, -188.68, -296.43, -2.264
300, -109.13, -109.13, -118.57, -3.274
600, -58.91, -58.91, -59.29, -3.535
1200, -29.64, -29.64, -29.64, -3.557
Time when tail error is 1 percent: 546.0 min
Layer sum/tail at that time: 0.9900
Limiting force s0*v*tau: -3.557 N/m
Limiting force: -0.2220 eV/angstrom^2
Final average: -1.850e-04 eV/angstrom^3
Final average, growth stopped at half time: -0.374 MPa
Parabolic growth, average*t/(s0*tau): 0.5013
Slow relaxation, average(2t)/average(t): 0.7092
10 percent residual, late average/s0: 0.1009
Starting oxide 2.0 nm: average -29.16 MPa
Linear-parabolic length A: 400 nm
Linear-parabolic thickness: 96.7 nm
Linear-parabolic average: -25.54 MPa
Diffusion activation volume: 0.075 nm^3
With pressure: thickness 93.8 nm
With pressure: average -25.78 MPa
At 760 Torr: linear rate 10.0 nm/min
At 760 Torr: v*tau 1186 nm
At 760 Torr: thickness 2001 nm
At 760 Torr: average -17.12 MPa
Flow activation volume: 0.30 nm^3
Stress-assisted flow: effective time 108.9 min
Stress-assisted flow: average -27.22 MPa
Layer thickness change on relaxing: 0.566 %
Wafer: 725 um, 180000 MPa biaxial
Wafer curvature, one face: 2.255e-04 1/m
Film stress change by compliance: 0.0092 MPa
Expansion difference: 3.5e-06 1/K
Cooling stress at 300 K: -287.2 MPa
verified
```
